Dear Katrin,

The depth that you compute from the high-frequency capacitance of SiO$_2$ on silicon is the centroid of the charge that moves with the ac signal. This follows from Gauss's law and one exchange of integrals, without the depletion approximation. Below I give the proof, and then a model with two charge planes that can be solved in closed form. In that model the computed depth falls in silicon where no charge moves at all.

\textbf{Conventions and premises.} The gate is a metal whose surface is the plane $x=0$, and $x$ increases through the oxide into the silicon. Everything depends on $x$ alone, and the gate area is $A$. The charge density $\rho(x)$ contains carriers, ionised dopants and trapped charge, but not polarisation charge. The permittivity $\varepsilon(x)$ does not depend on bias. The displacement $D$ is counted positive along $+x$. The gate is blocking, so its charge $Q$ changes only through its lead. The gate voltage $V$ is taken relative to the silicon back contact.

A change of bias produces changes $\delta\rho$, $\delta D$, $\delta Q$ and $\delta V$. I assume that $\delta D=0$ at a plane $x=L$ behind all the moving charge, and that the potential at $L$ stays fixed relative to the back contact. Work functions and interface dipoles are taken as independent of bias, so they drop out of $\delta V$.

``High frequency'' means here that holes in the $p$-type silicon follow the signal in quasi-equilibrium, while electrons and interface states keep their charge during a period. Then $\delta\rho$ contains the hole response alone.

\textbf{The theorem.} Gauss's law, $dD/dx=\rho$, with $\delta D(L)=0$ gives
\begin{equation}
\delta D(x)=-\int_x^L \delta\rho(x')\,dx' ,\qquad
\delta Q=A\,\delta D(0)=-A\int_0^L\delta\rho(x)\,dx .
\label{gauss}
\end{equation}
The voltage change is the integral of the field change:
\begin{equation}
\delta V=\int_0^L\frac{\delta D(x)}{\varepsilon(x)}\,dx
=-\int_0^L\frac{dx}{\varepsilon(x)}\int_x^L\delta\rho(x')\,dx' .
\label{double}
\end{equation}
The double integral covers the triangle $0<x<x'<L$. Doing the integral over $x$ first, we obtain
\begin{equation}
\delta V=-\int_0^L S(x')\,\delta\rho(x')\,dx' ,\qquad
S(x)=\int_0^x\frac{dx''}{\varepsilon(x'')} .
\label{swap}
\end{equation}
The function $S(x)$ is the inverse capacitance per unit area of the slab between the gate and the plane $x$. Dividing by $\delta Q$, which must not vanish, gives
\begin{equation}
\frac{A}{C}=A\,\frac{\delta V}{\delta Q}
=\frac{\int_0^L S\,\delta\rho\,dx}{\int_0^L\delta\rho\,dx}
\equiv\langle S\rangle .
\label{theorem}
\end{equation}
For uniform permittivity $S=x/\varepsilon$, and \eqref{theorem} becomes $C=\varepsilon A/\langle x\rangle$. If $\delta\rho$ has one sign throughout, $\langle S\rangle$ is a mean with positive weights. If both signs occur, the formula still holds, but some weights are negative.

For your stack, let the oxide have thickness $d$ and permittivity $\varepsilon_{\rm ox}$, the silicon $\varepsilon_s$, and let $z=x-d$ be the depth below the interface. With no moving charge inside the oxide, $S=d/\varepsilon_{\rm ox}+z/\varepsilon_s$ wherever $\delta\rho\neq0$. Hence
\begin{equation}
\frac{A}{C}=\frac{d}{\varepsilon_{\rm ox}}+\frac{\langle z\rangle}{\varepsilon_s},
\qquad
\langle z\rangle=\frac{\varepsilon_s}{\varepsilon_{\rm ox}}\,d
\left(\frac{C_{\rm ox}}{C}-1\right),\qquad
C_{\rm ox}=\frac{\varepsilon_{\rm ox}A}{d} .
\label{depth}
\end{equation}

The derivation nowhere needs the changes to be small, because Gauss's law is linear in $\rho$ and $\varepsilon$ is fixed. Equations \eqref{theorem} and \eqref{depth} therefore also hold for two static states a finite voltage apart, with $C$ replaced by $\Delta Q/\Delta V$ and $\delta\rho$ by $\Delta\rho$.

\textbf{Two planes.} A single moving plane has its centroid on itself, so two planes are the least that can show an average. Put them into the silicon as follows.

Plane 1 lies at depth $z=a$. It carries $N$ ionised acceptors per unit area and holes that obey Boltzmann statistics. Plane 2 lies at depth $a+b$. It is a conducting plane joined to the back contact, and it stands for the neutral bulk. The silicon between the planes has no dopants and no charge. The frozen charge of electrons and interface states is set to zero for now.

Let $\varphi$ be the potential of plane 1 relative to plane 2, and $V_T=k_BT/q$ with $q$ the elementary charge. Let plane 1 be neutral at $\varphi=0$, and count $V$ from this flat-band state. Since the holes on plane 1 are in equilibrium with plane 2, the two charges per unit area are
\begin{equation}
\sigma_1=-qN\left(1-e^{-\varphi/V_T}\right),\qquad
\sigma_2=-G\varphi,\qquad G=\frac{\varepsilon_s}{b} .
\label{charges}
\end{equation}
The second expression holds because the displacement between the planes is $G\varphi$ and vanishes behind plane 2. For $\varphi>0$ plane 1 has lost holes, which is depletion.

Write $S_1=d/\varepsilon_{\rm ox}+a/\varepsilon_s$ and $S_2=S_1+b/\varepsilon_s$ for the values of $S$ at the two planes. The gate charge per unit area is $Q/A=-(\sigma_1+\sigma_2)$, and the voltage from the gate to plane 1 is $S_1Q/A$. Thus
\begin{equation}
V=\varphi+S_1\left[G\varphi+qN\left(1-e^{-\varphi/V_T}\right)\right].
\label{bias}
\end{equation}
The right-hand side increases with $\varphi$, so each $V$ belongs to one $\varphi$.

First the capacitance without the theorem. With $c=-d\sigma_1/d\varphi=(qN/V_T)\,e^{-\varphi/V_T}$, differentiation gives $dQ/A=(G+c)\,d\varphi$ and $dV=[1+S_1(G+c)]\,d\varphi$. Therefore
\begin{equation}
\frac{A}{C}=S_1+\frac{1}{G+c} .
\label{direct}
\end{equation}

Now the same quantity from \eqref{theorem}. The charge increments of planes 1 and 2 stand in the ratio $r=c/G$, so their weights are $w_1=r/(1+r)$ and $w_2=1/(1+r)$. The mean is
\begin{equation}
w_1S_1+w_2S_2=S_1+\frac{1}{1+r}\,\frac{b}{\varepsilon_s}
=S_1+\frac{1}{G+c} ,
\label{compare}
\end{equation}
since $b/\varepsilon_s=1/G$. It agrees with \eqref{direct}. The depth from \eqref{depth} is
\begin{equation}
\langle z\rangle=a+\frac{b}{1+r} .
\label{zmean}
\end{equation}
For any finite positive $r$ this lies strictly between the planes, where $\delta\rho=0$.

\textbf{Capacitance at given bias.} Equation \eqref{bias} can be inverted with the Lambert function $W$, defined by $We^W=X$ on its branch for positive $X$. Define
\begin{equation}
V_s=qNS_1,\qquad \alpha=1+S_1G=\frac{S_2}{S_2-S_1},\qquad
X=\frac{V_s}{\alpha V_T}\exp\!\left(\frac{V_s-V}{\alpha V_T}\right).
\label{X}
\end{equation}
Equation \eqref{bias} then reads $\alpha\varphi=V-V_s+V_s\,e^{-\varphi/V_T}$. Setting $\varphi=(V-V_s)/\alpha+V_TW$ turns it into $We^W=X$, which is the defining equation. It also follows that $e^{-\varphi/V_T}=\alpha V_TW/V_s$, and hence $r=(S_2/S_1)\,W$. Inserting this in \eqref{compare} gives the whole capacitance curve:
\begin{equation}
\frac{C}{A}=\frac{C_2+C_1W(X)}{1+W(X)},\qquad
C_1=\frac1{S_1},\quad C_2=\frac1{S_2} .
\label{closed}
\end{equation}

\textbf{Numbers.} For silicon I take the static relative permittivity 11.7, a compiled value for 300 K (Ioffe Institute), and set $T=$ 300 K. The remaining parameters are assumed ones of a model structure: a relative oxide permittivity of 3.9, $d=$ 5 nm, $a=$ 20 nm, $b=$ 40 nm and $N=$ 0.01 nm$^{-2}$. The thermal energy is $qV_T=$ 25.9 meV, and $V_s=$ 0.541 V. Three gate voltages above flat band give:

\begin{center}
\begin{tabular}{ccccc}
$V$ (V) & $q\varphi$ (meV) & $w_1$ & $\langle z\rangle$ (nm) & $C/C_{\rm ox}$\\
\hline
0.5 & 39.8 & 0.837 & 26.5 & 0.361\\
0.7 & 92.7 & 0.399 & 44.0 & 0.254\\
0.9 & 191.5 & 0.014 & 59.4 & 0.202
\end{tabular}
\end{center}

In the middle row, plane 1 supplies the fraction 0.399 of the moving charge and plane 2 supplies 0.601. Weighting their depths of 20 nm and 60 nm gives 44.0 nm. Inserting the capacitance of that row in \eqref{depth} returns the same depth.

The statement about finite steps can be checked with the outer rows. Between them the charge changes by unequal amounts on the two planes, and the centroid of the change is at 41.4 nm. The ratio $\Delta Q/\Delta V$ is 0.266 of $C_{\rm ox}$, and \eqref{depth} converts it into that same depth. The result is smaller than the differential depth at 0.7 V, although this voltage lies midway between the end points. A large modulation thus reports the centroid of its own charge change, which need not coincide with the small-signal centroid at the midpoint.

\textbf{What the depletion approximation does here.} In this model the approximation lets plane 1 give up all its holes before plane 2 responds. It is the limit $T\to0$ at fixed $N$ and $V>0$. For $V<V_s$ the argument $X$ then grows without bound, so $W\to\infty$ and $C/A\to C_1$. For $V>V_s$, $X\to0$ and $C/A\to C_2$. The moving charge sits first on one plane and then on the other, and the capacitance has a step at $V_s$. At finite temperature both planes respond at once, and the step becomes the smooth curve \eqref{closed}. The centroid theorem holds in both cases, since it does not ask how $\delta\rho$ came about.

\textbf{Consequence for a doping profile.} Suppose you turn the curve into a profile by assigning the charge increment to the depth increment:
\begin{equation}
N_{\rm app}=\frac{1}{qA}\frac{dQ}{d\langle z\rangle}
=\frac{2}{q\varepsilon_sA^2}\left[\frac{d(1/C^2)}{dV}\right]^{-1} .
\label{profile}
\end{equation}
The second form follows from $dQ=C\,dV$ and $d\langle z\rangle=\varepsilon_sA\,d(1/C)$. In the model, $dr/d\varphi=-r/V_T$, so \eqref{zmean} gives $d\langle z\rangle/d\varphi=br/[V_T(1+r)^2]$. With $dQ/d\varphi=AG(1+r)$ this yields
\begin{equation}
N_{\rm app}=\frac{\varepsilon_sV_T}{qb^2}\,\frac{(1+r)^3}{r} .
\label{napp}
\end{equation}
The derivative of $(1+r)^3/r$ vanishes at $r=1/2$, where the factor has its minimum $27/4$. The profile therefore never falls below
\begin{equation}
N_{\min}=\frac{27}{4}\,\frac{\varepsilon_sV_T}{qb^2}
\quad\text{at}\quad \langle z\rangle=a+\frac{2b}{3} .
\label{floor}
\end{equation}
The silicon at that depth contains no dopants. With the parameters above, the minimum occurs at $V=$ 0.718 V and at a depth of 46.7 nm. It amounts to 0.282 of the density $N/b$ that one would get by spreading the acceptors of plane 1 evenly over the gap. The profile \eqref{profile} is thus charge per shift of a centroid, and it can be nonzero where the local doping is zero.

\textbf{Charge at the oxide interface.} Suppose first that a constant charge $\sigma_f$ per unit area sits at the interface and does not follow the signal. It changes the displacement in the oxide by $-\sigma_f$ and adds $-\sigma_fd/\varepsilon_{\rm ox}$ to $V$ at given $\varphi$. Since $\sigma_f$ is absent from $\delta\rho$, the capacitance at that $\varphi$ is unchanged. The curve shifts along the voltage axis, and the range of centroid depths stays the same.

Suppose instead that the signal is slow enough for interface states to respond, with $\delta\sigma_0=-c_0\,\delta\psi_s$, where $c_0>0$ and $\psi_s$ is the interface potential relative to plane 2. The voltage across the silicon between the interface and plane 1 gives
\begin{equation}
\delta\psi_s=t\,\delta\varphi,\qquad t=1+\frac{a}{\varepsilon_s}(G+c) .
\label{surface}
\end{equation}
The interface charge enters the centroid at $z=0$. At the same $\varphi$, the depth computed from \eqref{depth} becomes
\begin{equation}
\langle z\rangle'=\langle z\rangle\,\frac{G+c}{G+c+c_0t} ,
\label{slow}
\end{equation}
where $\langle z\rangle$ is the high-frequency value \eqref{zmean}. The depth decreases and the capacitance rises. For an assumed $c_0$ of 0.15 times $C_{\rm ox}/A$, and the $\varphi$ of the middle row of the table, the depth drops from 44.0 nm to 30.6 nm, although the holes on both planes respond to $\delta\varphi$ as before.

So before you read $\langle z\rangle$ as the position of a depletion edge, ask which charges follow your signal and how widely they are spread. The capacitance fixes their centroid. Two planes with different weights and positions can give the same centroid, so one capacitance value does not determine the distribution behind it.

Yours,

Martin